# How p-d mixing reduces or inverts spin-orbit splitting: CuCl and ZnO: verification in Python

```python
"""Valence-top spin-orbit splitting of a tetrahedral p-d bonded crystal.
Result under test, at the zone centre and to first order:
    Delta = E(Gamma8) - E(Gamma7) = 3/2 (w_p xi_p - w_d xi_d)
w_p, w_d : anion-p and cation-d weights of the antibonding t2 state
xi_p, xi_d : spin-orbit constants in xi L.S (hbar = 1)
delta = e_d - e_p : level separation;  V : p-t2 coupling.
Inversion (Delta < 0) is predicted for w_d > xi_p/(xi_p + xi_d).
Atomic xi come from spherical LDA atoms (Hartree atomic units inside)."""
import numpy as np
import sympy as sp
from scipy.linalg import eigh, block_diag
from scipy.integrate import cumulative_trapezoid
from scipy.optimize import brentq
from scipy.constants import physical_constants, fine_structure as alpha
from pyscf.dft import libxc

HARTREE_MEV = 1000 * physical_constants['Hartree energy in eV'][0]

# ---------- angular momentum from its differential definition ----------
X = sp.symbols('x y z')
x, y, z = X
p_basis = [x, y, z]
d_basis = [y*z, z*x, x*y, (x**2 - y**2)/2,
           (2*z**2 - x**2 - y**2)/(2*sp.sqrt(3))]


def angular_momentum(basis, monomials):
    def coefficients(f):
        poly = sp.Poly(sp.expand(f), *X)
        return [float(poly.coeff_monomial(m)) for m in monomials]
    B = np.array([coefficients(f) for f in basis]).T
    out = []
    for a, b in [(1, 2), (2, 0), (0, 1)]:
        images = np.array([coefficients(X[a]*sp.diff(f, X[b])
                                        - X[b]*sp.diff(f, X[a]))
                           for f in basis]).T
        M = np.linalg.lstsq(B, images, rcond=None)[0]
        assert np.allclose(B @ M, images)
        out.append(-1j*M)
    return np.array(out)


Lp = angular_momentum(p_basis, [x, y, z])
Ld = angular_momentum(d_basis, [x**2, y**2, z**2, x*y, y*z, z*x])
for L, l in [(Lp, 1), (Ld, 2)]:
    assert np.allclose(L, L.conj().transpose(0, 2, 1))
    assert np.allclose(sum(m @ m for m in L), l*(l + 1)*np.eye(2*l + 1))
assert np.allclose(Ld[:, :3, :3], -Lp)      # t2 block has reversed sign
assert np.allclose(Ld[:, 3:, 3:], 0)        # e block is quenched
plus = np.array([1, 1j, 0])/np.sqrt(2)
m_p = (plus.conj() @ Lp[2] @ plus).real
plus_d = np.append(plus, [0, 0])
m_d = (plus_d.conj() @ Ld[2] @ plus_d).real
assert np.allclose(Lp[2] @ plus, plus)
assert np.allclose(Ld[2] @ plus_d, -plus_d)

spin = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])/2


def l_dot_s(L):
    return sum(np.kron(L[i], spin[i]) for i in range(3))


ls_p = np.linalg.eigvalsh(l_dot_s(Lp))
ls_t2 = np.linalg.eigvalsh(l_dot_s(Ld[:, :3, :3]))
assert np.allclose(ls_p, [-1, -1, .5, .5, .5, .5])
assert np.allclose(ls_t2, [-.5, -.5, -.5, -.5, 1, 1])


# ---------- p-d hopping summed over neighbours at the zone centre ----------
def neighbour_sum(directions, v_sigma, v_pi):
    total = np.zeros((3, 5))
    for n in np.array(directions, float):
        n = n/np.linalg.norm(n)
        at = dict(zip(X, n))
        for j, b in enumerate(d_basis):
            f = np.sqrt(3)*float(b.subs(at))
            g = np.sqrt(3)*np.array([float(sp.diff(b, q).subs(at)) for q in X])
            total[:, j] += v_sigma*f*n + v_pi*(g - n*(n @ g))/np.sqrt(3)
    return total


tetrahedron = [(1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)]
octahedron = [(1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0), (0, 0, 1), (0, 0, -1)]
v_sigma, v_pi = -1.0, 0.5
hop = neighbour_sum(tetrahedron, v_sigma, v_pi)
V_sum = 4/(3*np.sqrt(3))*(np.sqrt(3)*v_sigma - 2*v_pi)
assert np.allclose(hop, V_sum*np.eye(3, 5))
assert np.allclose(neighbour_sum(octahedron, v_sigma, v_pi), 0)
hop_shape = hop/V_sum

# ---------- spherical LDA atoms in an even-tempered Gaussian basis ----------
t = np.linspace(np.log(1e-6), np.log(60.0), 2400)
r = np.exp(t)
w = r*(t[1] - t[0])
exponents = 0.02*2.2**np.arange(24)
G, dG = {}, {}
for l in range(3):
    g = r**(l + 1)*np.exp(-exponents[:, None]*r**2)
    g /= np.sqrt((g*g) @ w)[:, None]
    G[l] = g
    dG[l] = ((l + 1)/r - 2*exponents[:, None]*r)*g


def radial_states(l, pot):
    g, dg = G[l], dG[l]
    H = 0.5*(dg*w) @ dg.T + (g*w*(pot + l*(l + 1)/(2*r**2))) @ g.T
    energy, c = eigh(H, (g*w) @ g.T)
    return energy, c.T @ g


def lda_atom(Z, shells):
    screen = Z/r - (1 + (Z - 1)/(1 + r*Z**(1/3))**2)/r
    for _ in range(500):
        states = {l: radial_states(l, -Z/r + screen)[1] for l in range(3)}
        D = sum(occ*states[l][n - l - 1]**2 for n, l, occ in shells)
        enclosed = cumulative_trapezoid(D*r, t, initial=0)
        outer = cumulative_trapezoid(D, t, initial=0)
        rho = D/(4*np.pi*r**2)
        vxc = libxc.eval_xc('lda,vwn', rho, spin=0, deriv=1)[1][0]
        new = enclosed/r + outer[-1] - outer + vxc
        change = np.max(np.abs(r*(new - screen))[r < 20])
        if change < 1e-7:
            break
        screen = screen + 0.25*(new - screen)
    assert change < 1e-7
    slope = (Z - enclosed)/r**2 + np.gradient(vxc, t)/r
    return -Z/r + new, slope


def xi_density(u, slope):
    return 0.5*alpha**2*u**2*slope/r


def dirac_energy(n, l, kappa, pot):
    c = 1/alpha
    g = G[l]
    f = dG[l] + kappa*g/r
    S, U = (g*w) @ g.T, (g*w*pot) @ g.T
    T, W = 0.5*(f*w) @ f.T, (f*w*pot) @ f.T
    H = np.block([[U, T], [T, W/(4*c*c) - T]])
    e = eigh(H, block_diag(S, T/(2*c*c)), eigvals_only=True)
    return e[len(g) + n - l - 1]


# the xi routine against the closed hydrogenic result
for n, l in [(2, 1), (3, 2)]:
    u = radial_states(l, -10/r)[1][n - l - 1]
    closed = alpha**2*10**4/(2*n**3*l*(l + .5)*(l + 1))
    assert abs(xi_density(u, 10/r**2) @ w/closed - 1) < 2e-3

argon_core = [(1, 0, 2), (2, 0, 2), (2, 1, 6), (3, 0, 2), (3, 1, 6)]
atoms = {
    'Cl': (17, [(1, 0, 2), (2, 0, 2), (2, 1, 6), (3, 0, 2), (3, 1, 5)], 3, 1),
    'Cu': (29, argon_core + [(3, 2, 10), (4, 0, 1)], 3, 2),
    'O': (8, [(1, 0, 2), (2, 0, 2), (2, 1, 4)], 2, 1),
    'Zn': (30, argon_core + [(3, 2, 10), (4, 0, 2)], 3, 2)}
xi = {}
print('m of x+iy: %+.0f ; m of its t2 partner yz+i zx: %+.0f' % (m_p, m_d))
print('L.S in p : Gamma8 %+.2f, Gamma7 %+.2f' % (ls_p[-1], ls_p[0]))
print('L.S in t2: Gamma8 %+.2f, Gamma7 %+.2f' % (ls_t2[0], ls_t2[-1]))
print('Free LDA atoms; sphere radius 1.0 bohr')
for name, (Z, shells, n, l) in atoms.items():
    pot, slope = lda_atom(Z, shells)
    u = radial_states(l, pot)[1][n - l - 1]
    density = xi_density(u, slope)
    value = density @ w
    inside = (density*w)[r < 1].sum()/value
    norm_inside = (u*u*w)[r < 1].sum()
    split = dirac_energy(n, l, -l - 1, pot) - dirac_energy(n, l, l, pot)
    xi_dirac = split/(l + 0.5)
    assert abs(xi_dirac/value - 1) < 0.08   # higher relativistic orders
    assert inside > 0.9 and inside > norm_inside
    xi[name] = value*HARTREE_MEV/1000
    print('%s %d%s: xi %.1f meV, from Dirac splitting %.1f meV'
          % (name, n, 'spd'[l], value*HARTREE_MEV, xi_dirac*HARTREE_MEV))
    print('   inside sphere: %.3f of xi, %.3f of the norm' % (inside, norm_inside))


# ---------- full 16-state crystal model, energies in eV, e_p = 0 ----------
def orbital_matrix(delta, V):
    H = np.diag([0.0]*3 + [delta]*5)
    H[:3, 3:] = V*hop_shape
    H[3:, :3] = V*hop_shape.T
    return H


def exact_splitting(delta, V, xp, xd):
    H = np.kron(orbital_matrix(delta, V), np.eye(2)).astype(complex)
    H += block_diag(xp*l_dot_s(Lp), xd*l_dot_s(Ld))
    top = np.linalg.eigvalsh(H)[-6:]
    # fourfold minus twofold level; one of the two gaps is zero
    return (top[2] - top[1]) - (top[4] - top[3])


def d_weight(delta, V):
    return 0.5*(1 + delta/np.sqrt(delta**2 + 4*V**2))


def perturbation(delta, V, xp, xd):
    R, wd = np.sqrt(delta**2 + 4*V**2), d_weight(delta, V)
    first = 1.5*((1 - wd)*xp - wd*xd)
    from_e = 1.5*wd*xd**2/((R - delta)/2)
    from_bonding = -0.75*wd*(1 - wd)*(xp + xd)**2/R
    return first, from_e, from_bonding


cases = [('Cu-Cl pair, d above p', 'Cl', 'Cu', 1.0, 1.2),
         ('Zn-O pair, d below p, weaker mixing', 'O', 'Zn', -4.0, 1.5),
         ('Zn-O pair, d below p, stronger mixing', 'O', 'Zn', -3.0, 2.0)]
splittings = []
for title, anion, cation, delta, V in cases:
    xp, xd = xi[anion], xi[cation]
    wd = d_weight(delta, V)
    vectors = np.linalg.eigh(orbital_matrix(delta, V))[1][:, -3:]
    assert np.allclose((vectors[3:]**2).sum(axis=0), wd)
    first, from_e, from_b = perturbation(delta, V, xp, xd)
    exact = exact_splitting(delta, V, xp, xd)
    splittings.append(exact)
    rest = [exact_splitting(delta, V, s*xp, s*xd)
            - sum(perturbation(delta, V, s*xp, s*xd)) for s in (0.02, 0.01)]
    assert 7.3 < rest[0]/rest[1] < 8.7      # remainder is of third order
    only_p = exact_splitting(delta, V, xp, 0)
    only_d = exact_splitting(delta, V, 0, xd)
    assert only_p > 0 and only_d < 0
    assert exact < only_p                   # the d shell lowers the splitting
    critical = xp/(xp + xd)
    assert (exact < 0) == (wd > critical)   # threshold predicts the order
    zero = brentq(lambda q: exact_splitting(q, V, xp, xd), -15, 1)
    critical_exact = d_weight(zero, V)
    assert abs(critical_exact - critical) < 0.05  # second-order shift
    print('%s: delta %.1f eV, V %.1f eV' % (title, delta, V))
    print('   d weight %.3f ; inversion above w* = %.3f' % (wd, critical))
    print('   zero of exact splitting: d weight %.3f, delta %.2f eV'
          % (critical_exact, zero))
    print('   first order: p part %+.1f, d part %+.1f, sum %+.1f meV'
          % (1500*(1 - wd)*xp, -1500*wd*xd, 1000*first))
    print('   second order: via e %+.1f, via bonding t2 %+.1f meV'
          % (1000*from_e, 1000*from_b))
    print('   to second order %+.1f meV ; exact diagonalization %+.1f meV'
          % (1000*(first + from_e + from_b), 1000*exact))
    print('   exact with only xi_p %+.1f, only xi_d %+.1f meV'
          % (1000*only_p, 1000*only_d))


# ---------- quasi-cubic wurtzite levels ----------
def wurtzite_levels(cf, so):
    H = cf*np.kron(Lp[2] @ Lp[2], np.eye(2)) + 2/3*so*l_dot_s(Lp)
    Jz = np.kron(Lp[2], np.eye(2)) + np.kron(np.eye(3), spin[2])
    e, v = np.linalg.eigh(H)
    jz2 = np.einsum('ij,ik,kj->j', v.conj(), Jz @ Jz, v).real
    nine, seven = e[jz2 > 2], e[jz2 < 1]
    assert len(nine) == 2 and len(seven) == 4
    return nine[0], seven[-1], seven[0]


cf = 0.040
print('Wurtzite, crystal field %.0f meV, Delta of the two Zn-O cases' % (1000*cf))
for so in splittings[1:]:
    e9, e7a, e7b = wurtzite_levels(cf, so)
    root = np.sqrt(cf**2 - 2/3*cf*so + so**2)
    assert np.allclose([e9, e7a, e7b], [cf + so/3, (cf - so/3 + root)/2,
                                        (cf - so/3 - root)/2])
    assert np.isclose((e9 - e7a)*(e9 - e7b), 2/3*cf*so)
    assert (e7a > e9 > e7b) if so < 0 else (e9 > e7a)
    print('   Delta %+.1f: Gamma9 %.2f, Gamma7 %.2f and %.2f meV'
          % (1000*so, 1000*e9, 1000*e7a, 1000*e7b))
    print('   Gamma9 minus upper Gamma7: %+.2f meV' % (1000*(e9 - e7a)))

print('all good')
```

Output:

```
m of x+iy: +1 ; m of its t2 partner yz+i zx: -1
L.S in p : Gamma8 +0.50, Gamma7 -1.00
L.S in t2: Gamma8 -0.50, Gamma7 +1.00
Free LDA atoms; sphere radius 1.0 bohr
Cl 3p: xi 84.0 meV, from Dirac splitting 85.3 meV
   inside sphere: 0.990 of xi, 0.110 of the norm
Cu 3d: xi 109.8 meV, from Dirac splitting 112.0 meV
   inside sphere: 0.994 of xi, 0.598 of the norm
O 2p: xi 24.5 meV, from Dirac splitting 24.6 meV
   inside sphere: 0.981 of xi, 0.431 of the norm
Zn 3d: xi 144.9 meV, from Dirac splitting 147.6 meV
   inside sphere: 0.996 of xi, 0.674 of the norm
Cu-Cl pair, d above p: delta 1.0 eV, V 1.2 eV
   d weight 0.692 ; inversion above w* = 0.433
   zero of exact splitting: d weight 0.443, delta -0.28 eV
   first order: p part +38.7, d part -114.0, sum -75.3 meV
   second order: via e +15.6, via bonding t2 -2.3 meV
   to second order -61.9 meV ; exact diagonalization -62.0 meV
   exact with only xi_p +38.3, only xi_d -98.8 meV
Zn-O pair, d below p, weaker mixing: delta -4.0 eV, V 1.5 eV
   d weight 0.100 ; inversion above w* = 0.145
   zero of exact splitting: d weight 0.147, delta -2.99 eV
   first order: p part +33.1, d part -21.7, sum +11.4 meV
   second order: via e +0.7, via bonding t2 -0.4 meV
   to second order +11.7 meV ; exact diagonalization +11.7 meV
   exact with only xi_p +33.1, only xi_d -21.3 meV
Zn-O pair, d below p, stronger mixing: delta -3.0 eV, V 2.0 eV
   d weight 0.200 ; inversion above w* = 0.145
   zero of exact splitting: d weight 0.147, delta -4.00 eV
   first order: p part +29.4, d part -43.5, sum -14.0 meV
   second order: via e +1.6, via bonding t2 -0.7 meV
   to second order -13.1 meV ; exact diagonalization -13.2 meV
   exact with only xi_p +29.4, only xi_d -42.4 meV
Wurtzite, crystal field 40 meV, Delta of the two Zn-O cases
   Delta +11.7: Gamma9 43.88, Gamma7 36.93 and -0.82 meV
   Gamma9 minus upper Gamma7: +6.95 meV
   Delta -13.2: Gamma9 35.60, Gamma7 45.26 and -0.86 meV
   Gamma9 minus upper Gamma7: -9.66 meV
all good
```
